# Laser Damping and the K Factor from Linearised Rate Equations: verification in Python

```python
"""Damping K factor of a single-mode semiconductor laser.

Result under test: gamma = gamma_N + K f_R^2 with
    K = 4 pi^2 (tau_p + tau_c),   tau_c = eps / (v a0),
the small-gamma_N*tau_c limit of
    K_full = 4 pi^2 (tau_p + tau_c) / (1 + gamma_N tau_c).
N: carrier density; S: photon density per mode volume; v: group velocity;
tau_p: photon lifetime; eps: gain compression factor, g = g0(N)/(1 + eps S);
a0 = dg0/dN; gamma_N = dR/dN with R the recombination rate;
gamma = minus the trace and (2 pi f_R)^2 = determinant of the linearised system.
Lengths are in cm and times in s unless a printed label says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

# ---------- computer algebra: differentiate the rate equations ----------
S_, v_, Gam_, tau_, eps_, a0_, gN_, gop_ = sp.symbols(
    "S v Gamma tau epsilon a0 gammaN gop", positive=True)
dN_ = sp.symbols("dN", real=True)


def symbolic_damping(compression, carrier_weight):
    """Return (gamma - gamma_N)/omega_R^2 and omega_R^2 at steady state."""
    gain = (gop_ + a0_ * dN_) * compression
    flow = sp.Matrix([-gN_ * dN_ - carrier_weight * v_ * gain * S_,
                      Gam_ * v_ * gain * S_ - S_ / tau_])
    jac = flow.jacobian([dN_, S_]).subs(dN_, 0)
    jac = jac.subs(gop_, 1 / (Gam_ * v_ * tau_ * compression))
    return sp.simplify((-jac.trace() - gN_) / jac.det()), sp.simplify(jac.det())


tc_ = eps_ / (v_ * a0_)
ratio, det = symbolic_damping(1 / (1 + eps_ * S_), 1)
assert sp.simplify(ratio - (tau_ + tc_) / (1 + gN_ * tc_)) == 0
assert sp.simplify(det - v_ * a0_ * S_ / (tau_ * (1 + eps_ * S_))
                   * (1 + gN_ * tc_)) == 0
# linear compression law g0 (1 - eps S)
u_ = 1 - eps_ * S_
ratio, det = symbolic_damping(u_, 1)
assert sp.simplify(ratio - (tau_ + tc_ / u_**2) / (1 + gN_ * tc_ / u_**2)) == 0
# photons counted per active volume: carriers lose Gamma v g S
ratio, det = symbolic_damping(1 / (1 + eps_ * S_), Gam_)
tca_ = eps_ / (Gam_ * v_ * a0_)
assert sp.simplify(ratio - (tau_ + tca_) / (1 + gN_ * tca_)) == 0

# ---------- example: rough values for a 1310 nm InGaAsP/InP laser ----------
wavelength_nm = 1310.0
length, width, wells = 300e-4, 2e-4, 36e-7       # cm; total well thickness
group_index, reflectivity, loss_int = 3.7, 0.30, 15.0
conf, g_c, N_tr, EPS = 0.06, 1500.0, 1.6e18, 2e-17
A, B, C = 1e8, 1e-10, 3e-29                      # s^-1, cm^3/s, cm^6/s
inj_eff, BETA = 0.8, 1e-4
tau_cap, tau_esc = 10e-12, 100e-12
R_series, cap_par, R_th, T_room = 5.0, 3e-12, 50.0, 300.0

v = 100 * const.c / group_index
loss_mir = np.log(1 / reflectivity) / length
tau_p = 1 / (v * (loss_int + loss_mir))
volume = length * width * wells
photon_J = const.h * const.c / (wavelength_nm * 1e-9)
watt_per_S = 0.5 * v * loss_mir * photon_J * volume / conf  # one facet


def recomb(N):
    return A * N + B * N**2 + C * N**3


def gamma_N(N):
    return A + 2 * B * N + 3 * C * N**2


def gain(N, S, eps):
    return g_c * np.log(N / N_tr) / (1 + eps * S)


def rates(N, S, pump, eps, beta):
    g = gain(N, S, eps)
    return (pump - recomb(N) - v * g * S,
            conf * v * g * S - S / tau_p + conf * beta * B * N**2)


def operating_point(S, eps=EPS, beta=0.0):
    def balance(N):
        return (conf * v * gain(N, S, eps) - 1 / tau_p
                + conf * beta * B * N**2 / S)
    N = brentq(balance, N_tr, 100 * N_tr)
    return N, recomb(N) + v * gain(N, S, eps) * S


def jacobian(S, eps=EPS, beta=0.0):
    """Complex-step derivatives of the rate equations."""
    N, pump = operating_point(S, eps, beta)
    hN, hS = 1e-20 * N, 1e-20 * S
    col_N = rates(N + 1j * hN, S, pump, eps, beta)
    col_S = rates(N, S + 1j * hS, pump, eps, beta)
    return np.array([[np.imag(col_N[i]) / hN, np.imag(col_S[i]) / hS]
                     for i in range(2)])


def ring_down(S, eps=EPS):
    """Kick the nonlinear laser; read gamma and f_R^2 from the ringing."""
    N, pump = operating_point(S, eps)

    def flow(t, y):
        n, s = N * np.exp(y[0]), S * np.exp(y[1])
        r = rates(n, s, pump, eps, 0.0)
        return [r[0] / n, r[1] / s]
    step = 20e-12
    times = step * np.arange(31)
    sol = solve_ivp(flow, (0, times[-1]), [1e-6, 0.0], method="DOP853",
                    t_eval=times, rtol=1e-10, atol=1e-14)
    assert sol.success
    s = sol.y[1] / np.max(np.abs(sol.y[1]))
    coef = np.linalg.lstsq(np.column_stack([s[1:-1], s[:-2]]), s[2:],
                           rcond=None)[0]
    roots = np.roots([1, -coef[0], -coef[1]]).astype(complex)
    lam = np.log(roots[np.argmax(roots.imag)]) / step
    assert lam.imag > 0
    return -2 * lam.real, abs(lam)**2 / (4 * np.pi**2), lam.imag / (2 * np.pi)


def tau_c_at(N, eps=EPS):
    return eps * N / (v * g_c)


def K_full(N, eps=EPS):
    tc = tau_c_at(N, eps)
    return 4 * np.pi**2 * (tau_p + tc) / (1 + gamma_N(N) * tc)


N_th = N_tr * np.exp((loss_int + loss_mir) / (conf * g_c))
a0 = g_c / N_th
tau_c = EPS / (v * a0)
K = 4 * np.pi**2 * (tau_p + tau_c)

# ---------- time-domain test at five facet powers ----------
powers_mW = np.array([2.0, 4.0, 6.0, 8.0, 10.0])
S_list = powers_mW * 1e-3 / watt_per_S
rows = []
for P, S in zip(powers_mW, S_list):
    N, pump = operating_point(S)
    damp, fR2, f_ring = ring_down(S)
    K_local = (damp - gamma_N(N)) / fR2
    assert abs(K_local / K_full(N) - 1) < 1e-3
    current = const.e * volume * pump / inj_eff
    rows.append((P, current, EPS * S, fR2, f_ring, damp, K_local))
fR2_all = np.array([r[3] for r in rows])
damp_all = np.array([r[5] for r in rows])
K_line, offset_line = np.polyfit(fR2_all, damp_all, 1)
assert abs(K_line / K - 1) < 0.03    # finite gamma_N*tau_c and eps*S

# without compression only the photon lifetime remains
N0, _ = operating_point(S_list[-1], 0.0)
damp0, fR20, _ = ring_down(S_list[-1], 0.0)
K_nocomp = (damp0 - gamma_N(N0)) / fR20
assert abs(K_nocomp / (4 * np.pi**2 * tau_p) - 1) < 1e-3

# ---------- modulation response and bandwidth limit ----------


def response(f, fR2, damp):
    return fR2 / (fR2 - f**2 + 1j * f * damp / (2 * np.pi))


S_top = S_list[-1]
N_top, pump_top = operating_point(S_top)
J_top = jacobian(S_top)
tc_top = tau_c_at(N_top)
w2_top = (v * g_c / N_top * S_top / (tau_p * (1 + EPS * S_top))
          * (1 + gamma_N(N_top) * tc_top))
fR2_top = w2_top / (4 * np.pi**2)
damp_top = gamma_N(N_top) + K_full(N_top) * fR2_top


def photon_response(f):
    return np.linalg.solve(2j * np.pi * f * np.eye(2) - J_top,
                           np.array([1.0, 0.0]))[1]


for f in (2e9, 6e9, 10e9, 20e9):
    direct = photon_response(f) / photon_response(0.0)
    assert abs(direct - response(f, fR2_top, damp_top)) < 1e-7


def bandwidth(fR2, damp):
    fR = np.sqrt(fR2)
    return brentq(lambda f: abs(response(f, fR2, damp)) - np.sqrt(0.5),
                  1e-3 * fR, 3 * fR)


f_limit = 2 * np.pi * np.sqrt(2) / K
best = minimize_scalar(lambda x: -bandwidth((x * f_limit)**2,
                                            K * (x * f_limit)**2) / f_limit,
                       bounds=(0.3, 3.0), method="bounded",
                       options={"xatol": 1e-8})
assert abs(-best.fun - 1) < 1e-6 and abs(best.x - 1) < 1e-3

# the same rate equations over a limited range of photon density
scan_S = np.logspace(14, 17, 601)
scan = []
for S in scan_S:
    J = jacobian(S)
    fR2 = np.linalg.det(J) / (4 * np.pi**2)
    scan.append((np.sqrt(fR2), bandwidth(fR2, -np.trace(J))))
scan = np.array(scan)
i_bw = int(np.argmax(scan[:, 1]))
assert 0 < i_bw < len(scan_S) - 1
assert scan[i_bw, 1] < f_limit

# ---------- size of neglected effects ----------


def line_slope(pairs):
    pairs = np.array(pairs)
    return np.polyfit(pairs[:, 0], pairs[:, 1], 1)[0]


def two_level(S, beta):
    J = jacobian(S, beta=beta)
    return np.linalg.det(J) / (4 * np.pi**2), -np.trace(J)


def with_transport(S):
    """Add carriers waiting in the barriers, counted per well volume."""
    J = jacobian(S)
    M = np.array([[-1 / tau_cap, 1 / tau_esc, 0],
                  [1 / tau_cap, J[0, 0] - 1 / tau_esc, J[0, 1]],
                  [0, J[1, 0], J[1, 1]]])
    ev = np.linalg.eigvals(M)
    lam = ev[np.argmax(ev.imag)]
    assert lam.imag > 0
    return abs(lam)**2 / (4 * np.pi**2), -2 * lam.real


K_spont = line_slope([two_level(S, BETA) for S in S_list])
K_trans = line_slope([with_transport(S) for S in S_list])
assert K_trans > K_line


def heating(S):
    _, pump = operating_point(S)
    cur = const.e * volume * pump / inj_eff
    volt = photon_J / const.e + cur * R_series
    return cur, R_th * (cur * volt - 2 * watt_per_S * S)


_, dT_top = heating(S_top)
cur_bw, dT_bw = heating(scan_S[i_bw])
# transparency density taken proportional to absolute temperature
K_heat_shift = 4 * np.pi**2 * tc_top * dT_top / T_room
u_top = 1 - EPS * S_top
K_law_shift = 4 * np.pi**2 * tc_top * (1 / u_top**2 - 1)
I_th = const.e * volume * recomb(N_th) / inj_eff

# ---------- printed numbers ----------
print(f"wavelength {wavelength_nm:.0f} nm, group index {group_index}")
print(f"cavity length {length*1e4:.0f} um, width {width*1e4:.0f} um, "
      f"total well thickness {wells*1e7:.0f} nm")
print(f"facet reflectivity {reflectivity:.2f}, confinement {conf:.2f}")
print(f"internal loss {loss_int:.1f} /cm, mirror loss {loss_mir:.1f} /cm")
print(f"gain coefficient {g_c:.0f} /cm, transparency {N_tr:.2e} cm^-3")
print(f"compression factor eps {EPS:.1e} cm^3 (per mode volume)")
print(f"same factor per active volume {conf*EPS:.1e} cm^3")
print(f"A {A:.0e} /s, B {B:.0e} cm^3/s, C {C:.0e} cm^6/s")
print(f"injection efficiency {inj_eff:.2f}")
print(f"group velocity {v:.3e} cm/s")
print(f"threshold density {N_th:.3e} cm^-3, current {I_th*1e3:.2f} mA")
print(f"differential gain a0 at threshold {a0:.3e} cm^2")
print(f"photon lifetime tau_p {tau_p*1e12:.3f} ps")
print(f"compression time tau_c {tau_c*1e12:.3f} ps")
print(f"gamma_N at threshold {gamma_N(N_th)*1e-9:.3f} /ns")
print(f"gamma_N*tau_c {gamma_N(N_th)*tau_c:.5f}")
print(f"K formula {K*1e9:.4f} ns")
print(f"K photon-lifetime part {4*np.pi**2*tau_p*1e9:.4f} ns")
print(f"K compression part {4*np.pi**2*tau_c*1e9:.4f} ns")
print(f"K_full at threshold {K_full(N_th)*1e9:.4f} ns")
print("ring-down: facet mW, current mA, eps*S, f_R GHz, ringing GHz,")
print("           gamma /ns, (gamma-gamma_N)/f_R^2 ns")
for P, cur, eS, fR2, fr, damp, Kl in rows:
    print(f"  {P:4.0f} {cur*1e3:7.2f} {eS:.4f} {np.sqrt(fR2)*1e-9:.3f} "
          f"{fr*1e-9:.3f} {damp*1e-9:.3f} {Kl*1e9:.4f}")
print(f"straight-line fit: K {K_line*1e9:.4f} ns, "
      f"offset {offset_line*1e-9:.3f} /ns")
print(f"ring-down K with eps = 0: {K_nocomp*1e9:.4f} ns")
print(f"3 dB bandwidth at 10 mW {bandwidth(fR2_top, damp_top)*1e-9:.2f} GHz")
print(f"K-limited bandwidth {f_limit*1e-9:.2f} GHz")
print(f"largest bandwidth in scanned range {scan[i_bw,1]*1e-9:.2f} GHz")
print(f"  there f_R {scan[i_bw,0]*1e-9:.2f} GHz, "
      f"eps*S {EPS*scan_S[i_bw]:.3f}")
print(f"  there facet power {watt_per_S*scan_S[i_bw]*1e3:.0f} mW, "
      f"current {cur_bw*1e3:.0f} mA")
print(f"  there estimated heating {dT_bw:.0f} K")
print(f"largest f_R in scanned range {scan[:,0].max()*1e-9:.2f} GHz")
print(f"spontaneous factor {BETA:.0e}: fitted K {K_spont*1e9:.4f} ns")
print(f"capture {tau_cap*1e12:.0f} ps, escape {tau_esc*1e12:.0f} ps: "
      f"fitted K {K_trans*1e9:.4f} ns")
print(f"thermal resistance {R_th:.0f} K/W, series {R_series:.0f} ohm")
print(f"heating at 10 mW {dT_top:.2f} K, "
      f"K shift {K_heat_shift*1e9:.5f} ns")
print(f"linear compression law at 10 mW: K shift {K_law_shift*1e9:.4f} ns")
print(f"photon density end/middle of cavity "
      f"{(1+reflectivity)/(2*np.sqrt(reflectivity)):.3f}")
print(f"parasitic cutoff, current source, with {cap_par*1e12:.0f} pF "
      f"{1e-9/(2*np.pi*R_series*cap_par):.1f} GHz")
print("finished without a failed check")
```

Running it gives:

```
wavelength 1310 nm, group index 3.7
cavity length 300 um, width 2 um, total well thickness 36 nm
facet reflectivity 0.30, confinement 0.06
internal loss 15.0 /cm, mirror loss 40.1 /cm
gain coefficient 1500 /cm, transparency 1.60e+18 cm^-3
compression factor eps 2.0e-17 cm^3 (per mode volume)
same factor per active volume 1.2e-18 cm^3
A 1e+08 /s, B 1e-10 cm^3/s, C 3e-29 cm^6/s
injection efficiency 0.80
group velocity 8.102e+09 cm/s
threshold density 2.952e+18 cm^-3, current 8.39 mA
differential gain a0 at threshold 5.081e-16 cm^2
photon lifetime tau_p 2.239 ps
compression time tau_c 4.858 ps
gamma_N at threshold 1.475 /ns
gamma_N*tau_c 0.00717
K formula 0.2802 ns
K photon-lifetime part 0.0884 ns
K compression part 0.1918 ns
K_full at threshold 0.2782 ns
ring-down: facet mW, current mA, eps*S, f_R GHz, ringing GHz,
           gamma /ns, (gamma-gamma_N)/f_R^2 ns
     2   15.70 0.0045 3.240 3.221 4.406 0.2787
     4   23.01 0.0090 4.565 4.528 7.306 0.2792
     6   30.32 0.0135 5.571 5.512 10.175 0.2797
     8   37.63 0.0180 6.410 6.326 13.014 0.2802
    10   44.94 0.0225 7.141 7.029 15.823 0.2808
straight-line fit: K 0.2819 ns, offset 1.437 /ns
ring-down K with eps = 0: 0.0884 ns
3 dB bandwidth at 10 mW 10.85 GHz
K-limited bandwidth 31.72 GHz
largest bandwidth in scanned range 26.19 GHz
  there f_R 22.30 GHz, eps*S 0.356
  there facet power 158 mW, current 587 mA
  there estimated heating 98 K
largest f_R in scanned range 25.58 GHz
spontaneous factor 1e-04: fitted K 0.2815 ns
capture 10 ps, escape 100 ps: fitted K 0.3329 ns
thermal resistance 50 K/W, series 5 ohm
heating at 10 mW 1.63 K, K shift 0.00106 ns
linear compression law at 10 mW: K shift 0.0091 ns
photon density end/middle of cavity 1.187
parasitic cutoff, current source, with 3 pF 10.6 GHz
finished without a failed check
```
